# Mean Energy of Thermionically Emitted Carriers Above a High Planar Barrier: a numerical check

```python
# Result under test: carriers emitted over a high planar barrier carry a mean
# total energy 2kT above its top, kT from normal and kT from parallel motion.
# The mean is over the emitted flux. Reduced tests use kT = 1 and unit mass.
# excess = total energy above the barrier top; x = direction normal to barrier.
# Example: silicide-like contact on n-type (100) silicon, rough typical inputs.
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar


def close(value, target, rel):
    return abs(value - target) <= rel * abs(target)


def top_moments(inv_mass, pmax=7.7, n=80):
    """3D momentum quadrature of forward-moving carriers at the barrier top."""
    W = np.asarray(inv_mass)
    x, w = np.polynomial.legendre.leggauss(n)
    py = pmax * x[:, None, None]
    pz = pmax * x[None, :, None]
    p_turn = -(W[0, 1] * py + W[0, 2] * pz) / W[0, 0]   # here v_x = 0
    px = p_turn + pmax * (x[None, None, :] + 1)
    weight = pmax**3 * w[:, None, None] * w[None, :, None] * w[None, None, :]

    def energy(a, b, c):
        return 0.5 * (W[0, 0]*a*a + W[1, 1]*b*b + W[2, 2]*c*c) \
            + W[0, 1]*a*b + W[0, 2]*a*c + W[1, 2]*b*c

    E = energy(px, py, pz)
    E_par = energy(p_turn, py, pz)
    vx = W[0, 0]*px + W[0, 1]*py + W[0, 2]*pz
    dens = weight * np.exp(-E)
    flux = dens * vx
    J, N = flux.sum(), dens.sum()
    mean = (flux * E).sum() / J
    return {"flux": J, "density": N, "mean": mean,
            "parallel": (flux * E_par).sum() / J,
            "variance": (flux * E**2).sum() / J - mean**2,
            "density_mean": (dens * E).sum() / N}


def source_moments(depth, mass_ratio, occupation, n=200):
    """Flux average taken in the source, whose band edge is depth below the top.
    mass_ratio = mass beyond the barrier / mass in the source."""
    x, w = np.polynomial.legendre.leggauss(n)
    rho_max = np.sqrt(90 * mass_ratio)
    rho = (rho_max * (x + 1) / 2)[:, None]
    low = np.sqrt(2*depth + rho**2 * (1/mass_ratio - 1))
    high = np.sqrt(low**2 + 90)
    px = low + (high - low) * (x[None, :] + 1) / 2
    excess = px**2/2 + rho**2/2 - depth
    flux = w[:, None] * w[None, :] * (high - low) * px * rho * occupation(excess)
    total = flux.sum()
    return ((flux * excess).sum() / total,
            (flux * rho**2 / (2*mass_ratio)).sum() / total,
            (flux * rho**2 / 2).sum() / total)


def boltzmann(energy):
    return np.exp(-energy)


# Mean, split and spread for a tilted anisotropic band
m_l, m_t = 0.916, 0.19
axis = np.array([1.0, 2.0, 2.0]) / 3
tilted_inverse = np.eye(3)/m_t + (1/m_l - 1/m_t) * np.outer(axis, axis)
tilted = top_moments(tilted_inverse)
assert close(tilted["mean"], 2, 1e-6)
assert close(tilted["parallel"], 1, 1e-6)
assert close(tilted["variance"], 2, 1e-6)
assert close(tilted["density_mean"], 1.5, 1e-6)

# Barrier height drops out for a Maxwellian source
for depth in (0.0, 3.0, 10.0):
    total, parallel, _ = source_moments(depth, 1.0, boltzmann)
    assert close(total, 2, 1e-6) and close(parallel, 1, 1e-6)

# Source mass different from the mass beyond the barrier
ratio_test = 0.3
mix_total, mix_far, mix_source = source_moments(50.0, ratio_test, boltzmann)
assert close(mix_total, 2, 1e-6) and close(mix_far, 1, 1e-6)
assert close(mix_source, ratio_test, 1e-6)


# Fermi-Dirac occupation
def degenerate_mean(phi):
    z = mp.exp(-phi)
    return float(mp.re(2 * mp.polylog(3, -z) / mp.polylog(2, -z)))


phi_test = 2.0
fd_total, fd_parallel, _ = source_moments(
    10.0, 1.0, lambda e: 1 / (np.exp(e + phi_test) + 1))
assert close(fd_total, degenerate_mean(phi_test), 1e-6)
assert close(fd_parallel, fd_total / 2, 1e-6)
assert close(degenerate_mean(5.0) - 2, 2 * np.exp(-5.0) / 8, 0.02)


# Nonparabolic band p^2/2 = E(1 + a E), sampled in momentum space
def nonparabolic_mean(a):
    return (2 + 6*a) / (1 + 2*a)


a_test = 0.1
nodes, wts = np.polynomial.legendre.leggauss(240)
k_max = np.sqrt(2 * 45 * (1 + 45*a_test))
k = k_max * (nodes + 1) / 2
kx, kr = k[None, :], k[:, None]
root = np.sqrt(1 + 2*a_test*(kx**2 + kr**2))
E_np = (root - 1) / (2*a_test)
flux_np = wts[None, :] * wts[:, None] * kr * kx / root * np.exp(-E_np)
np_numeric = (flux_np * E_np).sum() / flux_np.sum()
assert close(np_numeric, nonparabolic_mean(a_test), 1e-6)


# Transmission of an inverted parabola from the wave equation
def parabola_transmission(e, X=25.0):
    """e = energy above the top in units of hbar*omega."""
    def wave(y):
        kk = np.sqrt(y*y/4 + e)
        return kk, y / (4*kk)
    kk, dk = wave(X)
    psi = complex(kk**-0.5)
    start = [psi, (1j*kk - dk/(2*kk)) * psi]
    sol = solve_ivp(lambda y, s: [s[1], -(y*y/4 + e)*s[0]], (X, -X), start,
                    method="DOP853", rtol=1e-9, atol=1e-11)
    psi, dpsi = sol.y[:, -1]
    kk, dk = wave(-X)
    incoming = np.sqrt(kk)/2 * (psi + (dpsi + dk*psi/(2*kk)) / (1j*kk))
    return 1 / abs(incoming)**2


for e in (-0.2, 0.0, 0.15):
    assert close(parabola_transmission(e), 1/(1 + np.exp(-2*np.pi*e)), 3e-3)

# Example inputs
q, kB, h, hbar, m0 = const.e, const.k, const.h, const.hbar, const.m_e
T = 300.0
phi_bare = 0.65            # eV, before image lowering
doping_cm3 = 3e15
bias = 0.10                # V, forward
eps_r = 11.7
mobility_cm2 = 1300.0
alpha = 0.5                # 1/eV
kT = kB*T/q                # eV
eps = eps_r * const.epsilon_0
doping = doping_cm3 * 1e6

# Current prefactor and density of states, valleys summed by quadrature
along = top_moments(np.diag([1/m_l, 1/m_t, 1/m_t]))
across = top_moments(np.diag([1/m_t, 1/m_l, 1/m_t]))
J_prefactor = q * 2*m0*(kB*T)**2/h**3 * (2*along["flux"] + 4*across["flux"])
mass_sum = 2*m_t + 4*np.sqrt(m_l*m_t)
richardson = 4*np.pi*q*m0*kB**2/h**3 * mass_sum
assert close(J_prefactor, richardson*T**2, 1e-6)
Nc = 12 * (2*np.pi*m0*kB*T/h**2)**1.5 * np.sqrt(m_l*m_t**2)
Nc_sum = 2/h**3 * (m0*kB*T)**1.5 * 2*(2*along["density"] + 4*across["density"])
assert close(Nc, Nc_sum, 1e-6)

# Depletion field and image-lowered barrier top
zeta = kT*np.log(Nc/doping)
band_drop = phi_bare - zeta - bias - kT
assert band_drop > 5*kT
field = np.sqrt(2*q*doping*band_drop/eps)       # V/m
width = eps*field/(q*doping)                    # m
F_nm = field*1e-9                               # eV/nm
c_nm = q/(16*np.pi*eps)*1e9                     # eV nm


def barrier(x):
    return -F_nm*x - c_nm/x


found = minimize_scalar(lambda x: -barrier(x), bounds=(0.1, 100),
                        method="bounded", options={"xatol": 1e-9})
x_top, top = found.x, barrier(found.x)
lowering = np.sqrt(q*field/(4*np.pi*eps))
assert close(-top, lowering, 1e-6)
assert close(x_top, np.sqrt(c_nm/F_nm), 1e-4)
step = 0.02
curvature = -(barrier(x_top+step) - 2*top + barrier(x_top-step))/step**2
assert close(curvature, 2*F_nm/x_top, 1e-3)
phi_top = phi_bare - lowering

# Tunnelling and reflection for a smooth parabolic top, lightest normal mass
# (reflection at the metal edge is left out; it can reverse the sign of the shift)
hw = hbar*np.sqrt(curvature*q*1e18/(m_t*m0))/q  # eV
w_tun = hw/(2*np.pi)
s = w_tun/kT
assert s < 0.5
normal_share = np.pi*s/np.tan(np.pi*s)          # in kT


def transmitted(u):
    return np.exp(-u)/(1 + np.exp(-u/s))


def split_quad(g):
    return quad(g, -5, 0, epsabs=1e-12)[0] + quad(g, 0, 45, epsabs=1e-12)[0]


normal_numeric = split_quad(lambda u: u*transmitted(u)) / split_quad(transmitted)
assert close(normal_share, normal_numeric, 1e-5)

# Tunnelling action of the image barrier against the parabola's, at one energy
# (this does not test reflection, since the metal lies so close to the top)
delta = 2*w_tun
level = top - delta
left = brentq(lambda x: barrier(x)-level, 0.01, x_top)
right = brentq(lambda x: barrier(x)-level, x_top, 500)
wave_factor = np.sqrt(2*m_t*m0*q)/hbar*1e-9     # 1/(nm sqrt(eV))
action = 2*wave_factor*quad(
    lambda x: np.sqrt(max(barrier(x)-level, 0.0)), left, right)[0]
action_ratio = action/(delta/w_tun)
assert abs(action_ratio - 1) < 0.15             # anharmonic barrier shape

# Supply through the depletion layer
v_emit = richardson*T**2/(q*Nc)
mobility = mobility_cm2*1e-4
layer = quad(lambda x: np.exp(-(field*x - field*x*x/(2*width))/kT),
             0, width, points=[5*kT/field])[0]
v_diff = mobility*kT/layer
assert close(v_diff, mobility*field, 0.15)      # finite band bending
supply = 1/(1 + v_emit/v_diff)

# Currents, energy flow and shifts of the mean energy
J_back = richardson*T**2*np.exp(-phi_top/kT)*1e-4
J_forward = J_back*np.exp(bias/kT)
J_net = J_forward - J_back
power = J_net*(phi_top + 2*kT)
occupation_top = np.exp(-(phi_top-bias)/kT)
shift_tun = (normal_share - 1)*kT
shift_np = (nonparabolic_mean(alpha*kT) - 2)*kT
shift_deg = 2*kT*occupation_top/8
assert abs(shift_tun) + shift_np + shift_deg < 0.1*2*kT

print("REDUCED TESTS (energies in kT)")
print(f"tilted band: flux mean energy = {tilted['mean']:.6f} kT")
print(f"tilted band: parallel share = {tilted['parallel']:.6f} kT")
print(f"tilted band: variance = {tilted['variance']:.6f} (kT)^2")
print(f"tilted band: density mean = {tilted['density_mean']:.6f} kT")
print(f"mass ratio beyond/source in test = {ratio_test:.2f}")
print(f"  total mean energy = {mix_total:.6f} kT")
print(f"  parallel share, mass beyond barrier = {mix_far:.6f} kT")
print(f"  parallel share, source mass = {mix_source:.6f} kT")
print(f"Fermi-Dirac, top {phi_test:.1f} kT above Fermi level: {fd_total:.5f} kT")
print(f"nonparabolic test, a = {a_test:.2f}: mean = {np_numeric:.5f} kT")
print("EXAMPLE INPUTS (rough typical values)")
print(f"temperature = {T:.0f} K")
print(f"barrier before image lowering = {phi_bare:.2f} eV")
print(f"doping = {doping_cm3:.1e} cm^-3")
print(f"forward bias = {bias:.2f} V")
print(f"relative permittivity = {eps_r:.1f}")
print(f"valley masses: long {m_l:.3f}, transverse {m_t:.3f} m_e")
print(f"mobility = {mobility_cm2:.0f} cm2/Vs")
print(f"nonparabolicity = {alpha:.2f} 1/eV")
print("EXAMPLE RESULTS")
print(f"kT = {1e3*kT:.2f} meV")
print(f"mean energy 2kT = {2e3*kT:.2f} meV = {2*kT*q:.3e} J")
print(f"rms spread of energy = {1e3*np.sqrt(2)*kT:.2f} meV")
print(f"density mean 3kT/2 = {1.5e3*kT:.2f} meV")
print(f"2kT at 400 K = {2e3*kB*400/q:.2f} meV")
print(f"conduction-band density of states = {Nc*1e-6:.3e} cm^-3")
print(f"bulk band edge above Fermi level = {zeta:.4f} eV")
print(f"field at contact = {field*1e-8:.5f} MV/cm")
print(f"depletion width = {width*1e9:.0f} nm")
print(f"image lowering = {1e3*lowering:.2f} meV")
print(f"distance of top from metal = {x_top:.2f} nm")
print(f"barrier top above metal Fermi level = {phi_top:.4f} eV")
print(f"Richardson constant = {richardson*1e-4:.1f} A/(cm2 K2)")
print(f"one-way current, metal to silicon = {J_back:.3e} A/cm2")
print(f"one-way current, silicon to metal = {J_forward:.3e} A/cm2")
print(f"net emission current = {J_net:.3e} A/cm2")
print(f"net energy flow into metal = {1e3*power:.3f} mW/cm2")
print(f"  part from the 2kT = {1e3*J_net*2*kT:.3f} mW/cm2")
print("NEGLECTED EFFECTS")
print(f"hbar omega of barrier top = {1e3*hw:.2f} meV")
print(f"tunnelling energy w = {1e3*w_tun:.2f} meV")
print(f"image/parabola action ratio, 2w below top = {action_ratio:.3f}")
print(f"normal share, smooth parabolic top = {normal_share:.4f} kT")
print(f"shift for smooth parabolic top, no metal edge = {1e3*shift_tun:.2f} meV")
print(f"shift by nonparabolicity = {1e3*shift_np:.2f} meV")
print(f"occupation at barrier top = {occupation_top:.2e}")
print(f"shift by degeneracy = {1e3*shift_deg:.1e} meV")
print(f"emission velocity = {v_emit*100:.2e} cm/s")
print(f"diffusion velocity = {v_diff*100:.2e} cm/s")
print(f"current reduction factor by diffusion = {supply:.3f}")
print("done: every assertion held")
```

Printed output:

```
REDUCED TESTS (energies in kT)
tilted band: flux mean energy = 2.000000 kT
tilted band: parallel share = 1.000000 kT
tilted band: variance = 2.000000 (kT)^2
tilted band: density mean = 1.500000 kT
mass ratio beyond/source in test = 0.30
  total mean energy = 2.000000 kT
  parallel share, mass beyond barrier = 1.000000 kT
  parallel share, source mass = 0.300000 kT
Fermi-Dirac, top 2.0 kT above Fermi level: 2.03237 kT
nonparabolic test, a = 0.10: mean = 2.16667 kT
EXAMPLE INPUTS (rough typical values)
temperature = 300 K
barrier before image lowering = 0.65 eV
doping = 3.0e+15 cm^-3
forward bias = 0.10 V
relative permittivity = 11.7
valley masses: long 0.916, transverse 0.190 m_e
mobility = 1300 cm2/Vs
nonparabolicity = 0.50 1/eV
EXAMPLE RESULTS
kT = 25.85 meV
mean energy 2kT = 51.70 meV = 8.284e-21 J
rms spread of energy = 36.56 meV
density mean 3kT/2 = 38.78 meV
2kT at 400 K = 68.94 meV
conduction-band density of states = 2.738e+19 cm^-3
bulk band edge above Fermi level = 0.2357 eV
field at contact = 0.01636 MV/cm
depletion width = 353 nm
image lowering = 14.19 meV
distance of top from metal = 4.34 nm
barrier top above metal Fermi level = 0.6358 eV
Richardson constant = 246.2 A/(cm2 K2)
one-way current, metal to silicon = 4.617e-04 A/cm2
one-way current, silicon to metal = 2.210e-02 A/cm2
net emission current = 2.163e-02 A/cm2
net energy flow into metal = 14.874 mW/cm2
  part from the 2kT = 1.119 mW/cm2
NEGLECTED EFFECTS
hbar omega of barrier top = 17.39 meV
tunnelling energy w = 2.77 meV
image/parabola action ratio, 2w below top = 1.070
normal share, smooth parabolic top = 0.9620 kT
shift for smooth parabolic top, no metal edge = -0.98 meV
shift by nonparabolicity = 0.65 meV
occupation at barrier top = 9.97e-10
shift by degeneracy = 6.4e-09 meV
emission velocity = 5.05e+06 cm/s
diffusion velocity = 2.02e+07 cm/s
current reduction factor by diffusion = 0.800
done: every assertion held
```
